\section*{Where does a Roth g factor near −0.32 for GaAs come from?}

\section*{Question}

I have an exercise on the conduction-band edge of GaAs. The inputs are a gap $E_g=1.519$ eV, a split-off energy $\Delta=0.341$ eV and a momentum energy $E_P=28.8$ eV. I am asked to calculate the Roth $g$ factor and to find a value near $-0.32$.

I tried second-order $\mathbf k\cdot\mathbf p$ perturbation theory. The s-like conduction state couples to the p-like valence states, and I get a correction proportional to $k^2$. That gives me an effective mass, but the spin drops out, so my $g$ factor stays at the free-electron value of about 2. How can a coupling that does not act on spin turn $+2$ into a small negative number? And how far should I trust the result for real GaAs?

\section*{Answer}

The spin drops out if $k_x$ and $k_y$ are treated as commuting numbers. In a magnetic field they do not commute. Spin-orbit coupling in the valence band makes the second-order term sensitive to the order of $k_x$ and $k_y$, and the commutator then leaves a term proportional to $B\sigma_z$.

\subsection*{Model and conventions}

I use Hartree atomic units in the algebra, so $\hbar=m=e=1$ and the Bohr magneton is $1/2$. The electron charge is $-1$ and the field $B$ points along $z$. The Zeeman energy is
\begin{equation}
H_Z=\frac{g}{4}B\sigma_z ,
\end{equation}
with $g=g_0=2.00232$ for a free electron. A positive $g$ therefore puts the $\sigma_z=+1$ state higher.

The kinetic momentum is $\mathbf k=\mathbf p+\mathbf A$. Since $p_a=-i\partial_a$,
\begin{align}
[k_x,k_y]&=[p_x,A_y]+[A_x,p_y]\nonumber\\
&=-i\,\partial_xA_y+i\,\partial_yA_x=-iB. \label{comm}
\end{align}
With $\mathbf A$ in the plane and independent of $z$, $k_z$ commutes with both $k_x$ and $k_y$.

The model keeps one s-like conduction function $S$ and three p-like valence functions $X,Y,Z$, each with two spin states. Energies are measured from the valence top. Cubic symmetry allows $S$ to couple to $X$ through $p_x$, to $Y$ through $p_y$ and to $Z$ through $p_z$, with one common strength. A choice of phase for $S$ makes this strength a real number $P$, so the coupling to the function labelled $a$ is $Pk_a$. The momentum energy is $E_P=2P^2$.

Spin-orbit coupling in the valence block is
\begin{equation}
H_v=\frac{\Delta}{3}(\mathbf L\cdot\boldsymbol\sigma-1),\qquad
(L_c)_{ab}=-i\epsilon_{cab}.
\end{equation}
Because $\boldsymbol\sigma=2\mathbf S$ and $L=1$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=j(j+1)-2-\tfrac34 .
\end{equation}
This is $1$ for $j=3/2$ and $-2$ for $j=1/2$. The valence energies are therefore $0$ and $-\Delta$, as required. Spin-orbit terms that depend on $\mathbf k$ are neglected.

\subsection*{Eliminating the valence band}

Let $s$ be the conduction amplitude, a two-component spinor, and $v_a$ the valence amplitudes. The coupled equations are
\begin{align}
Es&=\left(E_g+\frac{k^2}{2}+\frac{g_0}{4}B\sigma_z\right)s+P\sum_a k_av_a,\\
Ev_a&=\sum_b(H_v)_{ab}v_b+Pk_as .
\end{align}
In the second line I have dropped the free kinetic and Zeeman energies of the valence states. They are of order $B$, and they multiply a valence admixture whose weight is also of order $B$. They change the energy at order $B^2$ and do not affect $g$ as $B\to0$.

Solving the second equation for $v$ and putting $E=E_g$ in the result, which is again correct to first order in $B$, gives
\begin{equation}
H_{\rm eff}=E_g+\frac{k^2}{2}+\frac{g_0}{4}B\sigma_z
+P^2\sum_{ab}k_aG_{ab}k_b, \label{heff}
\end{equation}
where $G=(E_g-H_v)^{-1}$. The order of $k_a$ and $k_b$ must be kept.

The operators
\begin{equation}
Q_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad
Q_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}
\end{equation}
project on the two valence levels: inserting the eigenvalues $1$ and $-2$ gives $1$ and $0$ for the first, $0$ and $1$ for the second. Hence
\begin{align}
G&=\frac{Q_{3/2}}{E_g}+\frac{Q_{1/2}}{E_g+\Delta}
=\alpha+\beta\,\mathbf L\cdot\boldsymbol\sigma,\\
\alpha&=\frac13\left(\frac{2}{E_g}+\frac1{E_g+\Delta}\right),\\
\beta&=\frac13\left(\frac1{E_g}-\frac1{E_g+\Delta}\right).
\end{align}

The $\alpha$ part is diagonal in $a,b$ and contributes $P^2\alpha k^2$. This is the term you found. In the $\beta$ part, the elements linking $X$ and $Y$ are $G_{xy}=-i\beta\sigma_z$ and $G_{yx}=+i\beta\sigma_z$. They contribute
\begin{align}
P^2(k_xG_{xy}k_y+k_yG_{yx}k_x)
&=-iP^2\beta\sigma_z[k_x,k_y]\nonumber\\
&=-iP^2\beta\sigma_z(-iB)\nonumber\\
&=-P^2\beta B\sigma_z .
\end{align}
The elements involving $Z$ multiply commutators with $k_z$, which vanish.

The picture is as follows. An electron can go from $S$ to $Y$, be turned from $Y$ to $X$ by spin-orbit coupling, and return to $S$. It can also make the trip through $X$ first. The two routes carry opposite spin-dependent phases, and without a field they cancel. With a field they do not.

\subsection*{Mass and g factor}

Collecting the $k^2$ terms in Eq.~\eqref{heff} gives $k^2/(2m^*)$ with
\begin{equation}
\frac1{m^*}=1+2P^2\alpha
=1+\frac{E_P}{3}\left(\frac2{E_g}+\frac1{E_g+\Delta}\right).
\end{equation}
Collecting the spin terms gives $gB\sigma_z/4$ with
\begin{align}
g&=g_0-4P^2\beta=g_0-2E_P\beta\nonumber\\
&=g_0-\frac{2E_P}{3}\left(\frac1{E_g}-\frac1{E_g+\Delta}\right)\nonumber\\
&=g_0-\frac23\frac{E_P\Delta}{E_g(E_g+\Delta)}. \label{roth}
\end{align}
This is the Roth formula.

Two limits show what it means. For $\Delta\ll E_g$ the shift is $-2E_P\Delta/(3E_g^2)$. It vanishes with $\Delta$, so the orbital coupling alone does not change $g$. For $\Delta\gg E_g$, at fixed $E_P$ and $E_g$, the split-off band no longer compensates the upper valence band, and the shift tends to $-2E_P/(3E_g)$.

\subsection*{The numbers}

The numerator and denominator are
\begin{align}
\tfrac23(28.8)(0.341)&=6.5472\ {\rm eV}^2,\\
(1.519)(1.860)&=2.82534\ {\rm eV}^2 .
\end{align}
Their ratio is $2.3173$, and therefore
\begin{equation}
g=2.0023-2.3173=-0.315 .
\end{equation}
With the rounded value $g_0=2$ the result is $-0.317$, which is the $-0.32$ of your exercise. The mass formula gives $1/m^*=18.80$, or $m^*=0.0532$ free-electron masses.

At 1 T the edge formula gives a spin splitting of $18.2\ \mu$eV. Because $g$ is negative, the $\sigma_z=+1$ state is the lower one. The thermal energy $k_BT$ equals this splitting at 0.21 K.

The elimination can be tested without using its result. I put the eight-band Hamiltonian in a field, with $k_x$ and $k_y$ written as oscillator operators and $k_z=0$, and diagonalized it at 0.05 and 0.10 T. The free kinetic and Zeeman energies were kept in all bands. Linear extrapolation of the lowest conduction level's spin splitting to zero field gives $g=-0.31499$, equal to Eq.~\eqref{roth} to the digits shown. The Landau-level spacing gives $1/m^*=18.8012$, again equal to the formula. With $\Delta=0$ the same procedure returns $g=2.00232$.

\subsection*{A small difference of larger numbers}

The answer is what remains after $2.00$ and $2.32$ nearly cancel. Setting $g=0$ in Eq.~\eqref{roth} gives
\begin{equation}
E_P=\frac{3g_0E_g(E_g+\Delta)}{2\Delta}=24.9\ {\rm eV}
\end{equation}
at the same gap and split-off energy. A smaller $E_P$ would make $g$ positive. Near your input, raising $E_P$ by 1 eV, or about 3.5\%, moves $g$ by $-0.080$, about a quarter of its magnitude. The third decimal of $g$ thus tests arithmetic, not knowledge of the crystal.

\subsection*{Electrons above the band edge}

Equation~\eqref{roth} holds at the band edge in a weak field. At 10 T, diagonalization of the same eight-band model gives $g=-0.276$ for the lowest Landau level.

Temperature also populates higher levels. At 300 K, $\frac32k_BT$ is 0.0388 eV. At 1 T and $k_z=0$ the Landau level with index 17 lies a little below this, 0.0373 eV above the edge, and its $g$ factor is $-0.184$; the next level, at 0.0394 eV, has $-0.177$. A Boltzmann average over Landau levels and $k_z$ at 300 K, with the low-temperature gap kept, gives about $-0.18$. Part of the reason is visible in $G$: if the electron's own energy is kept there, both denominators grow and the negative orbital term shrinks. For the index-17 level this alone gives $-0.215$. Most of the remaining step to $-0.184$ comes from the free kinetic and Zeeman energies of the admixed valence states; without them the diagonalization gives $-0.21$. In a real crystal remote bands modify these valence terms, so this part of the shift is specific to the model.

The gap itself depends on temperature. Putting a rough room-temperature gap of 1.42 eV into Eq.~\eqref{roth}, with $\Delta$ and $E_P$ fixed, gives $-0.616$. This is a measure of sensitivity and not a prediction for 300 K. The gap shrinks partly through electron-phonon coupling, which need not act on $g$ as a simple change of the energy denominator.

\subsection*{The next conduction bands}

The model also omits a higher p-like conduction multiplet. Let its $j=1/2$ level lie $E'$ above the conduction edge, its $j=3/2$ level lie $E'+\Delta'$ above it, and its momentum energy be $E_P'$. Spin-orbit coupling can also link the two multiplets; I write this link as $(D/3)\mathbf L\cdot\boldsymbol\sigma$. For each $j$ there is then a two-level problem:
\begin{align}
H_{3/2}&=\begin{pmatrix}0&D/3\\D/3&E_g+E'+\Delta'\end{pmatrix},\\
H_{1/2}&=\begin{pmatrix}-\Delta&-2D/3\\-2D/3&E_g+E'\end{pmatrix}.
\end{align}
Define $\mathbf u=(\sqrt{E_P},\sqrt{E_P'})$ and $A_j=\mathbf u^{T}(E_g-H_j)^{-1}\mathbf u$. Since each squared coupling is half a momentum energy, $P^2G$ is replaced by $\frac12(A_{3/2}Q_{3/2}+A_{1/2}Q_{1/2})$. Its coefficient of $\mathbf L\cdot\boldsymbol\sigma$ is $(A_{3/2}-A_{1/2})/6$, which takes the place of $P^2\beta$, so
\begin{equation}
g=g_0-\tfrac23(A_{3/2}-A_{1/2}). \label{two}
\end{equation}

For $D=0$ the upper multiplet adds $-E_P'/(E'+\Delta')$ to $A_{3/2}$ and $-E_P'/E'$ to $A_{1/2}$. Its contribution to $g$ is
\begin{equation}
\delta g=-\frac23\frac{E_P'\Delta'}{E'(E'+\Delta')} .
\end{equation}
With the rough values $E'=3.0$ eV, $\Delta'=0.17$ eV and $E_P'=2.5$ eV, this is $-0.030$, and $g$ becomes $-0.345$.

The link $D$ can matter more. To first order, the off-diagonal element of each inverse is the product of the two unperturbed inverses and the coupling. It enters $A_j$ twice, so
\begin{align}
\delta A_{3/2}&=-\frac{2D\sqrt{E_PE_P'}}{3E_g(E'+\Delta')},\\
\delta A_{1/2}&=+\frac{4D\sqrt{E_PE_P'}}{3(E_g+\Delta)E'} .
\end{align}
Substitution in Eq.~\eqref{two} gives
\begin{equation}
\delta g=\frac49D\sqrt{E_PE_P'}
\left[\frac1{E_g(E'+\Delta')}+\frac2{(E_g+\Delta)E'}\right].
\end{equation}
For a rough size $|D|=0.06$ eV this is $\pm0.13$. A small $D$ has a large effect for two reasons: $\sqrt{E_PE_P'}$ contains the large valence momentum energy, and each term in the bracket contains one of the small valence denominators, $E_g$ or $E_g+\Delta$.

Diagonalization with both multiplets gives $g=-0.219$ for $D=+0.06$ eV and $g=-0.475$ for $D=-0.06$ eV, with both momentum couplings taken positive. Changing the phase convention of the upper functions reverses the sign of $D$ and of their momentum coupling together, so the product is physical. The rough magnitudes used here do not determine its sign.

This two-multiplet model leaves out the momentum coupling between the valence and upper conduction multiplets, which zinc-blende symmetry allows. It does not change the band-edge, weak-field $g$ of Eq.~\eqref{two}, but it matters above the edge. With a rough momentum energy of 15.6 eV for this coupling, the shift of the index-17 level at 1 T away from the edge value grows from about $+0.13$ to $+0.21$ for $D=0$ and to $+0.25$ for $D=-0.06$ eV.

\subsection*{What this says about real GaAs}

Your gap and split-off energy are typical of GaAs at low temperature. Its measured conduction-edge $g$ factor is roughly $-0.4$ and its mass roughly $0.067$ free-electron masses. With $E_P=28.8$ eV the three-level model gets the sign and rough size of $g$, but its mass of $0.053$ is about 20\% below that rough value. Lowering $E_P$ to 22.5 eV would fit the mass, but Eq.~\eqref{roth} would then give $g=+0.19$. The agreement in sign therefore depends on the chosen $E_P$. Adding the upper multiplet at the original $E_P$ raises the mass to $0.056$, so most of the difference remains. In a device, the assumption that the electron sits at the band edge is easily broken by heat; for the 0.0373 eV level above, this moves the eight-band model's $g$ from $-0.315$ to $-0.184$, and the shift is larger once the coupling between the two p-like multiplets is included. The omitted bands can move it by a similar amount.

So $-0.32$ is the correct answer to the exercise as a three-level, band-edge, weak-field result. For GaAs itself, I would trust the mechanism and the statement that $g$ is small, and would not rely on even the first digit of $-0.32$ without a fuller band model. Most of the computed values quoted here also appear in the check's output.

\section*{Computed results}
\begin{verbatim}
Input gap: 1.519 eV
Input split-off energy: 0.341 eV
Input momentum energy: 28.8 eV
Free-electron g factor: 2.00232 (no unit)
hbar^2/2m: 3.8100 eV angstrom^2
Momentum parameter P: 10.475 eV angstrom
Gap plus split-off energy: 1.860 eV
Product of denominators: 2.82534 eV^2
Numerator (2/3) Ep D: 6.5472 eV^2
Orbital shift of g: -2.31731 (no unit)
Roth g factor: -0.31499 (no unit)
Roth g factor with g0 = 2: -0.31731 (no unit)
Landau-level g, zero-field limit: -0.31499 (no unit)
Landau-level g without spin-orbit: 2.00232 (no unit)
Inverse mass, formula: 18.8012 (free-electron units)
Inverse mass, Landau: 18.8012 (free-electron units)
Effective mass: 0.0532 free-electron masses
Spin splitting at 1 T: 1.8233e-05 eV
Same splitting converted: 18.23 micro-eV
Temperature with kT equal to it: 0.212 K
Momentum energy at which g = 0: 24.885 eV
Shift of g for +1 eV in Ep: -0.0805 (no unit)
Lowest-level g at 10 T: -0.2757 (no unit)
Thermal energy kT at 300 K: 0.02585 eV
Warm Landau level index at 1 T: 17 (no unit)
Kinetic energy of that level: 0.03731 eV
g of that level: -0.1841 (no unit)
Rough gap at 300 K: 1.42 eV
Roth g with that gap: -0.6159 (no unit)
Rough distance to upper j=1/2 level: 3.0 eV
Rough upper multiplet splitting: 0.17 eV
Rough upper momentum energy: 2.5 eV
Rough inter-multiplet spin-orbit size: 0.06 eV
Upper multiplet shift of g: -0.0298 (no unit)
g with upper multiplet, zero coupling: -0.3448 (no unit)
Mass with upper multiplet, zero: 0.0556 free masses
g with upper multiplet, plus coupling: -0.2185 (no unit)
Mass with upper multiplet, plus: 0.0556 free masses
g with upper multiplet, minus coupling: -0.4746 (no unit)
Mass with upper multiplet, minus: 0.0556 free masses
\end{verbatim}
